Why slow optical-phonon decay heats electrons in GaN

**The result**

Electrons in GaN pass their energy to longitudinal optical (LO) phonons quickly, but those phonons take picoseconds to decay into lattice heat. At high electron density the occupation of the LO modes that the electrons use therefore rises, and the electrons reabsorb much of what they emit. At a fixed Joule power P per electron, the steady balance is

n P = ħω [N(T_e) − N(T_L)] Σ_q 1/(τ_e(q) + τ_LO)   (1)

T_L = T_0 + R n d P   (2)

Here n is the electron density, ħω the LO energy, T_e and T_L the electron and lattice temperatures, and N(T) = 1/(exp(ħω/k_BT) − 1). The time τ_e(q) describes exchange between the electrons and mode q, and τ_LO is the LO lifetime. The sum runs over modes per unit volume. The layer has thickness d and area thermal resistance R to a sink at T_0.

The two times add like resistances in series. A long τ_LO raises T_e, but it does not appear in (2). Hot phonons and self-heating of the lattice are thus distinct problems: a shorter τ_LO cools the electrons but not the lattice, while a smaller R cools the lattice and, through N(T_L), partly the electrons.

**Why the decay is slow**

A chain of alternating heavy and light atoms, masses m_1 and m_2, joined by equal springs K, shows one reason. At the top of the optical branch the two sublattices move against each other. Subtracting their equations of motion gives ω_O² = 2K(1/m_1 + 1/m_2). At the top of the acoustic branch the light atoms rest and neighbouring heavy atoms move oppositely, so ω_A² = 2K/m_1. Hence

ω_O/ω_A = √(1 + m_1/m_2)

If m_1 > 3m_2, this ratio exceeds 2, and two acoustic phonons cannot carry away the energy of the highest optical phonon. The ratio is 2.44 for Ga–N masses and 1.44 for Ga–As masses. In the real crystal, which also has transverse optical branches, decay into a lower optical phonon plus an acoustic phonon remains possible. The chain therefore explains the loss of one channel, not the value of τ_LO, which is an input below.

**How fast electrons and modes exchange energy**

Take a parabolic band of mass m and a Maxwell distribution f at T_e, with drift asymmetry neglected. The unscreened Fröhlich coupling in volume V is

|M_q|² = e²ħωΔ/(2ε₀Vq²),  Δ = 1/ε∞ − 1/ε_s

An electron going from k+q to k emits a phonon, and the reverse process absorbs one. With a factor 2 for spin and nearly empty final states, the golden rule gives the net generation in mode q:

G_q = (4π/ħ)|M_q|² Σ_k [f(E_{k+q})(N_q+1) − f(E_k)N_q] δ(E_{k+q} − E_k − ħω)

Energy conservation makes f(E_{k+q}) = b f(E_k), with b = exp(−ħω/k_BT_e). Since b/(1−b) = N(T_e), the bracket becomes

f(E_k)[b − (1−b)N_q] = (1−b) f(E_k)[N(T_e) − N_q]

Thus G_q = [N(T_e) − N_q]/τ_e(q): the exchange stops when the mode reaches the electron temperature. The rate is

1/τ_e = (4π/ħ)|M_q|² (1−b) Σ_k f(E_k) δ(E_{k+q} − E_k − ħω)

To do the sum, put k_z along q and define ε_q = ħ²q²/2m. The delta function is then

δ(ε_q + ħ²qk_z/m − ħω) = (m/ħ²q) δ(k_z − k_0),  k_0 = m(ħω − ε_q)/(ħ²q)

The energy of this longitudinal motion is ħ²k_0²/2m = (ħω − ε_q)²/(4ε_q). Normalization to density n gives f = A exp(−E/k_BT_e), with A = (n/2)(2πħ²/mk_BT_e)^(3/2). The transverse integral of the exponential is 2πmk_BT_e/ħ². Replacing Σ_k by V/(8π³)∫d³k gives

Σ_k f δ = V m²k_BT_e A/(4π²ħ⁴q) · exp[−(ħω−ε_q)²/(4ε_qk_BT_e)]

The prefactor (4π/ħ)|M_q|² equals 2πe²ωΔ/(ε₀Vq²), so V cancels. Inserting A leaves the number (2π)^(3/2)/(4π) = √(π/2), and

1/τ_e(q) = √(π/2) · e²ωΔn√m/(ε₀ħq³√(k_BT_e)) · (1−b) · exp[−(ħω−ε_q)²/(4ε_qk_BT_e)]   (3)

The exponential suppresses very small q, where energy conservation demands a very fast electron. At large q both the exponential and the factor q⁻³ suppress the exchange. The electrons therefore address a limited window of modes, centred on wavevectors of order q_0 = √(2mħω)/ħ. Direct integration over electron states tests (3).

**The three balances**

Neglect direct electron loss to acoustic phonons and transport of LO phonons out of the layer. Count all decay products as lattice heat, and treat the lattice as one layer of heat capacity C per volume. Then

(3/2)k_B dT_e/dt = P − (1/n) Σ_q ħω[N(T_e) − N_q]/τ_e

dN_q/dt = [N(T_e) − N_q]/τ_e − [N_q − N(T_L)]/τ_LO

C d dT_L/dt = d Σ_q ħω[N_q − N(T_L)]/τ_LO − (T_L − T_0)/R

In the steady state the two terms of the mode equation are equal. Equal fractions also equal the sum of their numerators over the sum of their denominators:

[N(T_e) − N_q]/τ_e = [N_q − N(T_L)]/τ_LO = [N(T_e) − N(T_L)]/(τ_e + τ_LO)

The first expression, put into the electron balance, gives (1). The second shows that the heat reaching the lattice is the same nP per volume, which gives (2). It also gives the mode occupation:

N_q − N(T_L) = [N(T_e) − N(T_L)] τ_LO/(τ_e + τ_LO)   (4)

Modes with τ_e ≪ τ_LO are nearly as hot as the electrons, while modes with τ_e ≫ τ_LO stay near T_L. With M = Σ_q τ_LO/(τ_e+τ_LO), the number of active modes per volume, (1) reads

P = ħω [N(T_e) − N(T_L)] (M/n)/τ_LO   (5)

**How strong is the bottleneck?**

Write w_q = 1/(τ_e+τ_LO) and differentiate (1) at fixed temperatures and density:

β ≡ −∂lnP/∂lnτ_LO = Σ_q τ_LO w_q² / Σ_q w_q

This is the average of τ_LO/(τ_e+τ_LO), weighted by the energy flow through each mode. If the coupling strength is multiplied by g, each τ_e becomes τ_e/g, and at g = 1

∂lnP/∂ln g = Σ_q τ_e w_q² / Σ_q w_q = 1 − β

For β near 0, the electron–phonon coupling controls cooling. For β near 1, stronger coupling hardly helps, because the energy waits in the modes.

Density matters as much as lifetime. By (3), 1/τ_e = nγ_q, where γ_q does not depend on n. Dividing (1) by n gives

P = ħω [N(T_e) − N(T_L)] Σ_q γ_q/(1 + nτ_LOγ_q)   (6)

Only the product nτ_LO enters. At low density few electrons feed each mode, and the bottleneck disappears even if τ_LO is long.

**A worked case**

Take rounded GaN-like parameters: m = 0.20 electron masses, ħω = 92 meV, ε∞ = 5.3 and ε_s = 9.5. Let n = 10¹⁸ cm⁻³, d = 10 nm, P = 50 nW, τ_LO = 3 ps, T_0 = 300 K and R = 2×10⁻⁷ m²K/W. The heat flux is

n d P = 10²⁴ × 10⁻⁸ × 50×10⁻⁹ = 5×10⁸ W/m²

Multiplying by R gives a lattice rise of 100 K, so T_L = 400 K. Equation (1) then gives T_e = 716 K. If the LO modes were held at T_L, the electrons would need only 456 K to shed the same power. The bottleneck adds about 260 K to the electrons and nothing to the lattice.

Equation (5) shows the bookkeeping. The occupations are N(T_e) = 0.290 and N(T_L) = 0.074, and there are 47 active modes per electron. With ħω = 1.47×10⁻²⁰ J,

P ≈ 1.47×10⁻²⁰ × 0.216 × 47/(3×10⁻¹²) ≈ 50 nW

The hottest mode on the grid, at q = 0.48q_0, has τ_e = 0.07 ps and an equivalent temperature of 709 K. At 3q_0, τ_e is 96 ps, so by (4) that mode takes up only about 3% of the available occupation difference.

The energy relaxation time, (3/2)k_B(T_e−T_L)/P, is 0.13 ps, against 0.02 ps with cold modes. It is well below τ_LO because many modes drain each electron in parallel. An energy relaxation time obtained in this way, from steady power and temperatures, should therefore not be read as the LO lifetime.

The bottleneck is partial: β = 0.54. A longer lifetime also brings modes at larger q into play. Since P ∝ M/τ_LO in (5), 1 − β = ∂lnM/∂lnτ_LO, which measures this widening of the window. With T_L held at 400 K, lifetimes of 0.3, 1, 3 and 10 ps give T_e = 519, 594, 716 and 944 K, while β rises only from 0.40 to 0.57.

**What a pulse shows**

After a sudden switch-on, the electrons are at 435 K after 0.3 ps and 518 K after 1 ps. They pass the 371 K expected for cold modes at 300 K without a plateau, because the modes are already filling. At 100 ps the electrons are at about 660 K, while the lattice has warmed by less than 2 K. The lattice follows with the time RCd = 6 ns for C = 3×10⁶ J/(m³K), provided the material that supplies R stores no heat. A real substrate does store heat, so its full temperature rise takes longer.

Widely spaced pulses, much longer than τ_LO but much shorter than the thermal time, thus remove most of the self-heating and keep the hot phonons. The later lattice rise of about 98 K lifts T_e by only 54 K. If the sum in (1) changes little, N(T_e) must rise by about as much as N(T_L), and dN/dT is larger at the higher temperature.

**What to do about it**

- **Improve the heat sink to protect the lattice.** The rise T_L − T_0 falls in proportion to R. In the worked case even a nearly cold lattice leaves the electrons at about 660 K.
- **Spread the same electrons over a thicker layer.** With nd, P and R fixed, T_L stays at 400 K. If τ_LO does not change, reducing n tenfold lowers T_e from 716 to 519 K, the same gain as a tenfold shorter τ_LO, as (6) requires. If the lifetime grows as the density falls, the gain is smaller. This is also a bulk estimate; confinement in a thin channel changes the coupling.
- **Reduce the power per electron.** This lowers both the lattice rise and the occupation difference in (1).

**Where the estimate fails**

The plasmon energy here is 36 meV, well below 92 meV. It grows as √n, so the two energies meet near 6.5×10¹⁸ cm⁻³, where separate LO phonons and plasmons are no longer a valid starting point. Typical AlGaN/GaN transistor channels, with about 10¹³ cm⁻² in a few nanometres, lie above this density, and measured LO lifetimes there are a few tenths of a picosecond rather than 3 ps, so the worked numbers do not describe them. Bulk states and modes are also only a rough description of a 10 nm layer: the hottest mode, at 0.48q_0, has a wavelength of 19 nm, and modes longer than d carry about a tenth of the power with hot modes and about two fifths with cold modes.

Static screening would overstate the correction here. With a Debye wavevector of 0.34q_0, it would multiply |M_q|² by (1 + 0.34²q_0²/q²)⁻², or about 0.47 at q = 0.5q_0. But the LO modes oscillate well above the plasma frequency ω_p, too fast for the electrons to respond as they would to a static field. At long wavelengths the electrons change the dielectric function by the factor 1 − ω_p²/ω² ≈ 0.85, which enhances the coupling instead of reducing it. The vertex gains 1/0.85² ≈ 1.4, and the net strength of the coupled mode, which shifts to 95 meV, gains about 1.2. This holds only at small q. With the dielectric function of the Maxwell gas at ω and finite q, the factor 1/|ε|² is 1.14 at 0.5q_0, 0.91 at q_0 and 0.98 at 2q_0. Most of the power flows between 0.9 and 2.6q_0, so T_e moves only from 716 to 719 K with dynamic screening, and to 724 K with static screening. The unscreened coupling is therefore a good starting point at this density, while a dynamic treatment is needed as the two energies approach each other.

The Maxwell form is fair at 716 K, where the occupation at the band bottom is about 0.12, but it worsens as the electrons cool or n increases. Neglecting drift is a stronger limitation. At a drift velocity v = 10⁵ m/s, 50 nW per electron corresponds to a field P/(ev) of about 31 kV/cm. For a mode along the drift, qv is then about a quarter of ω at 0.5q_0 and about equal to ω at 2q_0, near where most of the power flows. The moving electrons drive such modes harder than (1) assumes, and modes against the drift more weakly. Replacing ω by ω − q·v in the exchange, as for a displaced Maxwell distribution, lowers T_e at the same P from 716 to about 620 K, and the cold-mode value from 456 to about 410 K. LO scattering alone then supplies only about half of the friction force P/v, so this velocity presumes other scattering as well. The value of 716 K is the zero-drift result, not a prediction for a channel at that field. Finally, P was prescribed. At fixed field, hot phonons also change the mobility and hence P, so T_L can then shift indirectly; a transport calculation must supply that link. The numerical output gives the remaining values.

Numbers as computed

```
Inputs: m = 0.20 m_e, LO energy = 92 meV
eps_inf = 5.3, eps_s = 9.5, n = 1e+18 cm^-3
d = 10 nm, R = 2e-07 m^2 K/W, T0 = 300 K
C = 3e+06 J/(m^3 K), R C d = 6.0 ns
P = 50 nW per electron, tau_LO = 3 ps
heat flux = 5.00e+08 W/m^2
chain optical/acoustic top: Ga-N 2.445, Ga-As 1.440
q0 = 0.695 nm^-1
spontaneous emission time at E = 2 hw: 12.7 fs
mode rate at 700 K, s = 0.8, N_q = 0.1:
  direct 1.3095, formula 1.3093 ps^-1
cold-phonon loss at Te = 700 K, TL = 400 K:
  electron side 266.355, mode sum 266.355 nW
lattice temperature TL = 400.0 K
electron temperature Te = 715.9 K; with cold LO modes 456.2 K
N(TL) = 0.0745, N(Te) = 0.2904
N(Te) with cold LO modes = 0.1066
hottest mode: q/q0 = 0.48, N_q = 0.2853
  its temperature = 709.3 K, tau_e = 0.072 ps
tau_e at q/q0 = 0.5: 0.0726 ps
tau_e at q/q0 = 1.0: 0.251 ps
tau_e at q/q0 = 2.0: 4.65 ps
tau_e at q/q0 = 3.0: 96.1 ps
active modes per electron M/n = 47.12
bottleneck share beta = 0.544
finite differences: dlnP/dln tau_LO = -0.544
  dlnP/dln coupling = 0.456
energy relaxation time: 0.131 ps, cold 0.023 ps
tau_LO =  0.0 ps: Te = 456.2 K, beta = 0.000
tau_LO =  0.3 ps: Te = 518.7 K, beta = 0.403
tau_LO =  1.0 ps: Te = 593.9 K, beta = 0.495
tau_LO =  3.0 ps: Te = 715.9 K, beta = 0.544
tau_LO = 10.0 ps: Te = 944.4 K, beta = 0.572
n = 1e+16 cm^-3: Te = 465.7 K, beta = 0.137
n = 1e+17 cm^-3: Te = 518.7 K, beta = 0.403
n = 1e+18 cm^-3: Te = 715.9 K, beta = 0.544
t = 0.03 ps: Te = 348.0 K, N_q = 0.0318, TL = 300.00 K
t = 0.1 ps: Te = 386.4 K, N_q = 0.0457, TL = 300.00 K
t = 0.3 ps: Te = 435.1 K, N_q = 0.0804, TL = 300.00 K
t = 1 ps: Te = 518.2 K, N_q = 0.1388, TL = 300.00 K
t = 3 ps: Te = 605.5 K, N_q = 0.2015, TL = 300.02 K
t = 10 ps: Te = 657.1 K, N_q = 0.2401, TL = 300.11 K
t = 100 ps: Te = 661.5 K, N_q = 0.2434, TL = 301.57 K
t = 200000 ps: Te = 715.9 K, N_q = 0.2853, TL = 400.00 K
time-integrated TL at tau_LO = 0.3 ps: 400.00 K
time-integrated Te at tau_LO = 0.3 ps: 518.7 K
cold-mode Te at TL = T0: 371.1 K
plasmon energy = 36.1 meV
screening wavevector / q0 = 0.339
n/Nc at Te = 0.121
```
